# Rosenfeld Rotatory Strength: Pseudoscalar Character, Selection Rule and Sum Rule: a program that tests the result

```python
"""Rosenfeld rotatory strength R = Im <0|mu|n>.<n|m|0>.
Claims tested: R is a pseudoscalar; its sum over a level vanishes whenever the
point group has an improper operation; its sum over all states vanishes.
Atomic units: mu = -r, m = -L/2, L = -i r x grad. For real states
R = -(1/2) r_0n . l_n, with l_n = <n| r x grad |0>.
Model: one electron in V = sum k_i x_i^2/2 + A xyz + C z x^2 + B r^4.
Basis: products of oscillator functions with at most Q quanta in total."""
from types import SimpleNamespace
import itertools
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const

B = 0.1
QMAX = 18


def axis_operators(w, n):
    """Exact one-dimensional matrix elements; padding protects the powers."""
    a = np.diag(np.sqrt(np.arange(1.0, n + 4)), 1)
    x = (a + a.T) / np.sqrt(2 * w)
    d = (a - a.T) * np.sqrt(w / 2)
    full = {"1": np.eye(n + 4), "x": x, "d": d, "x2": x @ x,
            "d2": d @ d, "x4": x @ x @ x @ x}
    return {key: sp.csr_matrix(m[:n, :n]) for key, m in full.items()}


def solve(k, A, C, Q=QMAX):
    n = Q + 1
    w = np.sqrt(np.array(k) + 8 * B)
    ops = [axis_operators(wi, n) for wi in w]
    quanta = np.indices((n, n, n)).reshape(3, -1)
    keep = np.flatnonzero(quanta.sum(axis=0) <= Q)

    def term(factors):
        f = [ops[i][factors.get(i, "1")] for i in range(3)]
        full = sp.csr_matrix(sp.kron(sp.kron(f[0], f[1]), f[2]))
        return full[keep][:, keep]

    H = A * term({0: "x", 1: "x", 2: "x"}) + C * term({0: "x2", 2: "x"})
    for i in range(3):
        H = H - 0.5 * term({i: "d2"}) + 0.5 * k[i] * term({i: "x2"})
        H = H + B * term({i: "x4"})
        H = H + 2 * B * term({i: "x2", (i + 1) % 3: "x2"})
    E, V = np.linalg.eigh(H.toarray())
    pos = [term({i: "x"}) for i in range(3)]
    grad = [term({i: "d"}) for i in range(3)]
    rot = []
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        rot.append(term({j: "x", l: "d"}) - term({l: "x", j: "d"}))
    return SimpleNamespace(E=E, V=V, pos=pos, grad=grad, rot=rot, w=w,
                           n=n, keep=keep, quanta=quanta[:, keep])


def elements(s, operators, initial=0):
    """Rows: final states n; columns: Cartesian parts of <n|operator|initial>."""
    return np.array([s.V.T @ (o @ s.V[:, initial]) for o in operators]).T


def strength_parts(s, initial=0):
    return -0.5 * elements(s, s.pos, initial) * elements(s, s.rot, initial)


# ---- commutators of the total dipole and total rotation, two electrons ----
q = sy.symbols("x1 y1 z1 x2 y2 z2")
f = sy.Function("f")(*q)


def total_rotation(a, g):
    j, l = (a + 1) % 3, (a + 2) % 3
    return sum(q[e + j] * sy.diff(g, q[e + l]) - q[e + l] * sy.diff(g, q[e + j])
               for e in (0, 3))


for a, b in itertools.product(range(3), repeat=2):
    D_b = q[b] + q[b + 3]
    commutator = total_rotation(a, D_b * f) - D_b * total_rotation(a, f)
    expected = -sum(sy.LeviCivita(a, b, c) * (q[c] + q[c + 3]) for c in range(3)) * f
    assert sy.expand(commutator - expected) == 0

# ---- which dipole-product tensors survive in each point group ----


def turn(order, improper=False):
    t = 2 * np.pi / order
    return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0],
                     [0, 0, -1.0 if improper else 1.0]])


def close_group(generators):
    group = [np.eye(3)]
    for g in group:
        for h in generators:
            new = g @ h
            if not any(np.allclose(new, old, atol=1e-8) for old in group):
                group.append(new)
    return group


C2x = np.diag([1.0, -1.0, -1.0])
mirror_x = np.diag([-1.0, 1.0, 1.0])
cyclic = np.array([[0.0, 0, 1], [1, 0, 0], [0, 1, 0]])
generators = {"Ci": [-np.eye(3)], "C2v": [turn(2), mirror_x],
              "C3v": [turn(3), mirror_x], "S4": [turn(4, True)],
              "D2d": [turn(4, True), C2x], "Td": [turn(4, True), cyclic],
              "D2": [turn(2), C2x], "D3": [turn(3), C2x],
              "O": [turn(4), cyclic]}
rng = np.random.default_rng(1)
print("group: order, allowed mu-m tensors, improper operation, trace allowed")
for name, gens in generators.items():
    G = close_group(gens)
    dets = [np.linalg.det(g) for g in G]

    def average(T):
        return sum(d * g @ T @ g.T for d, g in zip(dets, G)) / len(G)

    units = np.eye(9).reshape(9, 3, 3)
    rank = np.linalg.matrix_rank(np.array([average(T).ravel() for T in units]),
                                 tol=1e-8)
    count = sum(d * np.trace(g) ** 2 for d, g in zip(dets, G)) / len(G)
    assert abs(rank - count) < 1e-8
    T = rng.normal(size=(3, 3))
    improper = min(dets) < 0
    trace_allowed = abs(np.trace(average(T))) > 1e-8
    assert trace_allowed == (not improper)
    print(f"  {name}: {len(G)}, {rank}, {improper}, {trace_allowed}")

# ---- chiral D2 model ----
k, A, C = (1.0, 4.0, 9.0), 1.0, 0.5
print(f"k = {k} hartree/bohr^2; A = {A}, C = {C} hartree/bohr^3; "
      f"B = {B} hartree/bohr^4")
d2 = solve(k, A, 0.0)
r, l = elements(d2, d2.pos), elements(d2, d2.rot)
parts = strength_parts(d2)
R = parts.sum(axis=1)
to_cgs = (const.e * const.value("Bohr radius") * 10 * const.c * 100
          * const.e * const.hbar / const.m_e * 1e3)
print(f"1 a.u. of R = {to_cgs:.5e} esu^2 cm^2 (cgs)")
print(f"D2 ground energy = {d2.E[0]:.6f} hartree; basis size {len(d2.E)}")
print("D2 state: species, excitation/hartree, mu, Im m, R (all a.u.)")
for n in range(1, 9):
    signs = []
    for i in range(3):
        j, h = (i + 1) % 3, (i + 2) % 3
        parity = (-1.0) ** (d2.quanta[j] + d2.quanta[h])
        signs.append(np.sum(parity * d2.V[:, n] ** 2))
    assert np.allclose(np.abs(signs), 1, atol=1e-8)
    if min(signs) > 0:
        species, mu, im_m = "A", np.linalg.norm(r[n]), np.linalg.norm(l[n]) / 2
        assert mu < 1e-8 and im_m < 1e-8
        mu = im_m = 0.0
    else:
        axis = int(np.argmax(signs))
        species = ("B3(x)", "B2(y)", "B1(z)")[axis]
        others = [i for i in range(3) if i != axis]
        assert np.abs(r[n, others]).max() < 1e-8
        assert np.abs(l[n, others]).max() < 1e-8
        phase = 1.0 if r[n, axis] < 0 else -1.0
        mu, im_m = -phase * r[n, axis], phase * l[n, axis] / 2
    print(f"  {n}: {species}, {d2.E[n]-d2.E[0]:.5f}, {mu:.5f}, "
          f"{im_m:.6f}, {R[n] if species != 'A' else 0.0:.4e}")
print(f"R of D2 state 1 = {R[1]*to_cgs:.4e} esu^2 cm^2")
assert abs(R[1]) > 1e-5

# ---- the same strength by quadrature with a slightly rotated ground state ----


def oscillator(x, w, n):
    out = [(w / np.pi) ** 0.25 * np.exp(-w * x * x / 2)]
    out.append(np.sqrt(2 * w) * x * out[0])
    for j in range(1, n - 1):
        out.append(np.sqrt(2 * w / (j + 1)) * x * out[j]
                   - np.sqrt(j / (j + 1)) * out[j - 1])
    return np.array(out).T


def wave(s, state, points):
    c = np.zeros(s.n ** 3)
    c[s.keep] = s.V[:, state]
    fx, fy, fz = (oscillator(points[i], s.w[i], s.n) for i in range(3))
    t = (fx @ c.reshape(s.n, -1)).reshape(-1, s.n, s.n)
    return (np.einsum("pbc,pb->pc", t, fy) * fz).sum(axis=1)


step, angle = 0.35, 1e-4
line = step * np.arange(-14, 15)
X, Y, Z = (g.ravel() for g in np.meshgrid(line, line, line, indexing="ij"))
co, si = np.cos(angle), np.sin(angle)
excited = wave(d2, 1, (X, Y, Z))
plus = wave(d2, 0, (X, co * Y - si * Z, si * Y + co * Z))
minus = wave(d2, 0, (X, co * Y + si * Z, -si * Y + co * Z))
l_quad = np.sum(excited * (plus - minus)) * step ** 3 / (2 * angle)
x_quad = np.sum(excited * X * (plus + minus) / 2) * step ** 3
R_quad = -0.5 * x_quad * l_quad
print(f"R of D2 state 1 by rotated-function quadrature = {R_quad:.4e} a.u.")
assert abs(R_quad - R[1]) < 1e-3 * abs(R[1])

# ---- sum rule in truncated bases that are not closed under rotations ----
print("quanta Q: R of state 1, sum of |R|, largest |Cartesian sum| (a.u.)")
defect, first = {}, {}
for Q in (3, 6, 9, 12, 15, QMAX):
    p = parts if Q == QMAX else strength_parts(solve(k, A, 0.0, Q))
    defect[Q], first[Q] = np.abs(p.sum(axis=0)).max(), p[1].sum()
    size = np.abs(p.sum(axis=1)).sum()
    print(f"  {Q}: {first[Q]:.5e}, {size:.5e}, {defect[Q]:.1e}")
assert defect[QMAX] < 1e-4 * np.abs(R).sum()
assert defect[3] > 100 * defect[QMAX]
assert abs(first[15] - first[QMAX]) < 1e-3 * abs(first[QMAX])
for i, species in enumerate(("B3(x)", "B2(y)", "B1(z)")):
    up, down = parts[:, i].clip(min=0).sum(), parts[:, i].clip(max=0).sum()
    print(f"  {species}: positive part {up:.5e}, negative part {down:.5e} a.u.")

# ---- low symmetry C2: mirror image, rotated copy, shifted origin ----
c2 = solve(k, A, C)
R_c2 = strength_parts(c2).sum(axis=1)[1:7]
R_mirror = strength_parts(solve(k, -A, C)).sum(axis=1)[1:7]
R_rotated = strength_parts(solve(k, A, -C)).sum(axis=1)[1:7]
assert np.abs(R_c2).max() > 1e-5
assert np.allclose(R_mirror, -R_c2, atol=1e-9)
assert np.allclose(R_rotated, R_c2, atol=1e-9)
print(f"C2 state 1: R = {R_c2[0]:.5e}, mirror image {R_mirror[0]:.5e}, "
      f"rotated copy {R_rotated[0]:.5e} a.u.")
r2, g2 = elements(c2, c2.pos)[1:7], elements(c2, c2.grad)[1:7]
omega = (c2.E[1:7] - c2.E[0])[:, None]
assert np.abs(g2 + omega * r2).max() < 1e-4
assert min(abs(r2[0, 0]), abs(r2[0, 1])) > 1e-4
shift = np.array([1.0, 2.0, 3.0])
change = 0.5 * np.sum(r2 * np.cross(shift, g2), axis=1)
assert np.abs(change).max() < 1e-3 * np.abs(R_c2).max()
print(f"C2 state 1: |x_0n| = {abs(r2[0,0]):.5f}, |y_0n| = {abs(r2[0,1]):.5f} bohr")
print(f"origin shift {shift.tolist()} bohr: largest change of R = "
      f"{np.abs(change).max():.1e} a.u.")

# ---- achiral C2v: both moments allowed, but perpendicular ----
c2v = solve(k, 0.0, C)
r3, l3 = elements(c2v, c2v.pos), elements(c2v, c2v.rot)
R3 = strength_parts(c2v).sum(axis=1)
assert np.abs(R3[:40]).max() < 1e-9
assert abs(r3[1, 0]) > 1e-3 and abs(l3[1, 1]) > 1e-3
print(f"C2v state 1: |mu_x| = {abs(r3[1,0]):.5f}, |m_y| = {abs(l3[1,1])/2:.5f} "
      f"a.u.; largest |R| of 40 states {np.abs(R3[:40]).max():.0e} a.u.")

# ---- achiral D2d: members of a level may have R, the level has none ----
k_d2d = (1.0, 1.0, 9.0)
d2d = solve(k_d2d, A, 0.0)
assert abs(d2d.E[2] - d2d.E[1]) < 1e-8
pair = -0.5 * elements(d2d, d2d.pos)[1:3] @ elements(d2d, d2d.rot)[1:3].T
members = np.linalg.eigvalsh((pair + pair.T) / 2)
assert members[1] > 1e-5 and abs(members.sum()) < 1e-9
print(f"D2d, k = {k_d2d}: lowest E level at {d2d.E[1]-d2d.E[0]:.5f} hartree")
print(f"  extreme member strengths {members[0]:.5e}, {members[1]:.5e} a.u.; "
      f"|sum| {abs(members.sum()):.0e}")
breaks = np.flatnonzero(np.diff(d2d.E) > 1e-7) + 1
levels = np.split(np.arange(len(d2d.E)), breaks)[:20]
from_ground = strength_parts(d2d).sum(axis=1)
from_pair = sum(strength_parts(d2d, i).sum(axis=1) for i in (1, 2)) / 2
worst = max(abs(v[level].sum()) for v in (from_ground, from_pair) for level in levels)
assert worst < 1e-9
print(f"  largest |level sum|, from ground and from E level: {worst:.0e} a.u.")
print("OK")
```

It prints:

```
group: order, allowed mu-m tensors, improper operation, trace allowed
  Ci: 2, 0, True, False
  C2v: 4, 2, True, False
  C3v: 6, 1, True, False
  S4: 4, 2, True, False
  D2d: 8, 1, True, False
  Td: 24, 0, True, False
  D2: 4, 3, False, True
  D3: 6, 2, False, True
  O: 24, 1, False, True
k = (1.0, 4.0, 9.0) hartree/bohr^2; A = 1.0, C = 0.5 hartree/bohr^3; B = 0.1 hartree/bohr^4
1 a.u. of R = 4.71444e-38 esu^2 cm^2 (cgs)
D2 ground energy = 3.123121 hartree; basis size 1330
D2 state: species, excitation/hartree, mu, Im m, R (all a.u.)
  1: B3(x), 1.26145, 0.62888, -0.001116, -7.0156e-04
  2: B2(y), 2.11247, 0.48586, 0.007899, 3.8380e-03
  3: A, 2.67113, 0.00000, 0.000000, 0.0000e+00
  4: B1(z), 3.03533, 0.38879, -0.035461, -1.3787e-02
  5: B1(z), 3.46350, 0.10890, 0.125895, 1.3710e-02
  6: B3(x), 4.19635, 0.01384, 0.000454, 6.2856e-06
  7: A, 4.28757, 0.00000, 0.000000, 0.0000e+00
  8: B2(y), 4.33409, 0.01485, -0.217983, -3.2366e-03
R of D2 state 1 = -3.3074e-41 esu^2 cm^2
R of D2 state 1 by rotated-function quadrature = -7.0156e-04 a.u.
quanta Q: R of state 1, sum of |R|, largest |Cartesian sum| (a.u.)
  3: -6.89374e-04, 3.57691e-02, 3.4e-05
  6: -7.03334e-04, 3.66802e-02, 2.7e-08
  9: -7.01546e-04, 3.66959e-02, 5.8e-09
  12: -7.01557e-04, 3.66963e-02, 1.2e-11
  15: -7.01557e-04, 3.66963e-02, 2.2e-12
  18: -7.01557e-04, 3.66963e-02, 8.8e-15
  B3(x): positive part 7.09484e-04, negative part -7.09484e-04 a.u.
  B2(y): positive part 3.84154e-03, negative part -3.84154e-03 a.u.
  B1(z): positive part 1.37971e-02, negative part -1.37971e-02 a.u.
C2 state 1: R = -6.79339e-04, mirror image 6.79339e-04, rotated copy -6.79339e-04 a.u.
C2 state 1: |x_0n| = 0.63261, |y_0n| = 0.01004 bohr
origin shift [1.0, 2.0, 3.0] bohr: largest change of R = 3.0e-11 a.u.
C2v state 1: |mu_x| = 0.63147, |m_y| = 0.00323 a.u.; largest |R| of 40 states 3e-21 a.u.
D2d, k = (1.0, 1.0, 9.0): lowest E level at 1.27661 hartree
  extreme member strengths -3.09100e-03, 3.09100e-03 a.u.; |sum| 3e-17
  largest |level sum|, from ground and from E level: 4e-16 a.u.
OK
```
